# Why Bridgehead Protons of Bicyclo[1.1.1]pentane Couple over Four Bonds: test program

```python
"""
Result under test: two collinear C-H bonds pointing away from each other,
H-h...h-H, with resonance energies beta (in each bond) and t (between the rear
lobes of the carbon hybrids h), have the contact coupling
  J = A^2 [ (4R^2+3t^2)/(64 R beta^2) - beta^2/(16 R^3) ],  R^2 = beta^2+t^2/4,
which tends to 5 A^2 t^2/(64 beta^3).  A: hyperfine energy of a free H atom.
The rear-lobe overlap of Slater sp3 hybrids (exponent zeta, distance D) is
  S = exp(-p) (p^4/45 + p^3/90 - 13p^2/45 - 3p/4 - 1/2),  p = zeta D.
Bicyclo[1.1.1]pentane is then treated by a B3LYP finite contact field, and the
direct interaction is deleted from a minimal-basis Fock matrix.
Energies in eV and lengths in angstrom unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, dft, lib

lib.num_threads(1)
pc = const.physical_constants
HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
PLANCK = const.h / const.e
gamma_au = pc["proton g factor"][0] / (2 * pc["proton-electron mass ratio"][0])
g_half = abs(pc["electron g factor"][0]) / 2
contact_au = 8 * np.pi / 3 * const.alpha**2 * gamma_au * g_half
A = contact_au / np.pi * HARTREE


def coupling_hz(fock, nocc, i, j):
    """Uncoupled second-order contact coupling between orbitals i and j."""
    e, c = np.linalg.eigh(fock)
    w = c[i] * c[j]
    gaps = e[None, nocc:] - e[:nocc, None]
    return -A**2 * np.sum(np.outer(w[:nocc], w[nocc:]) / gaps) / PLANCK


def chain(beta, t, carbon_level=0.0):
    f = np.diag([0.0, carbon_level, carbon_level, 0.0])
    for i, value in enumerate((beta, t, beta)):
        f[i, i + 1] = f[i + 1, i] = -value
    return f


def coupling_from_energy(fock, nocc, step=0.02):
    """Same coupling from the mixed derivative of the occupied energy."""
    def energy(v1, v4):
        f = fock.copy()
        f[0, 0] += v1
        f[3, 3] += v4
        return np.linalg.eigvalsh(f)[:nocc].sum()
    mixed = (energy(step, step) - energy(step, -step)
             - energy(-step, step) + energy(-step, -step)) / (4 * step**2)
    return A**2 * mixed / 2 / PLANCK


def closed_form(beta, t):
    r = np.sqrt(beta**2 + t**2 / 4)
    bracket = (4*r**2 + 3*t**2) / (64*r*beta**2) - beta**2 / (16*r**3)
    return A**2 * bracket / PLANCK


# Four-orbital model
beta, t = 6.0, 2.0
for trial in (0.5, 2.0, 5.0):
    numeric = coupling_from_energy(chain(beta, trial), 2)
    assert abs(numeric / closed_form(beta, trial) - 1) < 2e-3
leading = 5 * A**2 * t**2 / (64 * beta**3) / PLANCK
small = 0.1
small_law = 5 * A**2 * small**2 / (64 * beta**3) / PLANCK
assert abs(coupling_hz(chain(beta, small), 2, 0, 3) / small_law - 1) < 2e-3
uneven = [coupling_hz(chain(beta, x, -1.5), 2, 0, 3) for x in (0.1, 0.2)]
assert abs(uneven[1] / uneven[0] - 4) < 0.01
t_needed = brentq(lambda x: closed_form(beta, x) - 18.0, 0.1, 6.0)
print(f"Hydrogen hyperfine energy A = {A:.4e} eV")
print(f"Model inputs: beta = {beta:.1f} eV, t = {t:.1f} eV")
print(f"Model J, closed form = {closed_form(beta, t):.2f} Hz")
print(f"Model J, leading t^2 law = {leading:.2f} Hz")
print(f"t needed for J = 18 Hz = {t_needed:.2f} eV")


# Several equivalent bridge orbitals between the hybrids
def bridged(n, v, level, direct=0.0):
    f = np.zeros((4 + n, 4 + n))
    f[:4, :4] = chain(beta, direct)
    for k in range(4, 4 + n):
        f[k, k] = level
        f[k, 1] = f[1, k] = f[k, 2] = f[2, k] = -v
    return coupling_hz(f, 2 + n, 0, 3)


weak_ratio = bridged(3, 0.1, -4.0) / bridged(1, 0.1, -4.0)
assert abs(weak_ratio - 9) < 0.1
print(f"J(3 bridges)/J(1 bridge), v = 0.1 eV: {weak_ratio:.3f}")
print("Bridge example: v = 2.0 eV, bridge level = -4.0 eV")
for n in (1, 3):
    print(f"  J with {n} bridge(s), no direct t = {bridged(n, 2., -4.):.2f} Hz")


# Rear-lobe overlap of sp3 hybrids
zeta = 1.6


def overlap(d):
    p = zeta * d / BOHR
    return np.exp(-p) * (p**4/45 + p**3/90 - 13*p**2/45 - 3*p/4 - 0.5)


def overlap_quadrature(d):
    half = d / BOHR / 2
    p = 2 * zeta * half
    x, wx = np.polynomial.laguerre.laggauss(12)
    nu, wn = np.polynomial.legendre.leggauss(12)
    mu = (1 + x / p)[:, None]
    ra, rb = half * (mu + nu), half * (mu - nu)
    za, zb = half * (mu * nu + 1), half * (mu * nu - 1)
    s, q = 0.5, np.sqrt(0.75)
    product = (s*ra/np.sqrt(3) - q*za) * (s*rb/np.sqrt(3) + q*zb)
    volume = 2 * np.pi * half**3 * (mu**2 - nu**2)
    total = np.sum(wx[:, None] * wn * product * volume)
    return zeta**5 / np.pi * np.exp(-p) / p * total


for d in (1.5, 1.9, 2.6):
    assert abs(overlap(d) - overlap_quadrature(d)) < 1e-9
best = minimize_scalar(lambda d: -overlap(d), bounds=(1.5, 3.0),
                       method="bounded").x
assert overlap(1.7) < overlap(best) > overlap(2.6) > overlap(3.0)
print(f"Slater exponent zeta = {zeta:.1f} (atomic units)")
for d in (1.5, 1.7, 1.9, 2.1, 2.3, 2.6, 3.0):
    print(f"  rear-lobe overlap at D = {d:.1f} angstrom: {overlap(d):.4f}")
print(f"Overlap maximum: S = {overlap(best):.4f} at D = {best:.2f} angstrom")

# Bicyclo[1.1.1]pentane, idealised D3h geometry
CC, CH, HCH = 1.55, 1.10, 110.0


def cage(d):
    atoms = [["C", (0, 0, -d/2)], ["C", (0, 0, d/2)],
             ["H@1", (0, 0, -d/2 - CH)], ["H@2", (0, 0, d/2 + CH)]]
    radius = np.sqrt(CC**2 - d**2 / 4)
    half_angle = np.radians(HCH / 2)
    for phi in 2 * np.pi * np.arange(3) / 3:
        out = np.array([np.cos(phi), np.sin(phi), 0])
        side = np.array([-np.sin(phi), np.cos(phi), 0])
        atoms.append(["C", tuple(radius * out)])
        for sign in (1, -1):
            h = (radius + CH*np.cos(half_angle)) * out
            h = h + sign * CH * np.sin(half_angle) * side
            atoms.append(["H", tuple(h)])
    return atoms


# Uncontracted s functions that describe the density at the proton
s_set = [[0, [0.08 * 3.5**k, 1.0]] for k in range(8)]
atom = gto.M(atom="H 0 0 0", basis={"H": s_set}, spin=1, verbose=0)
h_atom = atom.intor("int1e_kin") + atom.intor("int1e_nuc")
orbital = eigh(h_atom, atom.intor("int1e_ovlp"))[1][:, 0]
at_nucleus = atom.eval_gto("GTOval", np.zeros((1, 3)))[0] @ orbital
contact_ratio = np.pi * at_nucleus**2
assert abs(contact_ratio - 1) < 0.05
print(f"H-atom contact density, basis/exact = {contact_ratio:.3f}")


def b3lyp_coupling(d, field=4e-3):
    basis = {"C": "6-31g", "H": "6-31g", "H@1": s_set, "H@2": s_set}
    mol = gto.M(atom=cage(d), basis=basis, verbose=0)
    at_a, at_b = mol.eval_gto("GTOval", mol.atom_coords()[2:4])
    delta = np.outer(at_a, at_a)
    spin_field = field * np.array([delta, -delta])
    mf = dft.UKS(mol)
    mf.xc = "b3lyp"
    mf.grids.atom_grid = (30, 110)
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 2e-6
    plain_fock = mf.get_fock
    mf.get_fock = lambda h1e, *args, **kw: plain_fock(
        h1e + spin_field, *args, **kw)
    guess = np.asarray(scf.hf.init_guess_by_minao(mol)) / 2
    mf.kernel(dm0=np.array([guess, guess]))
    assert mf.converged
    dm = mf.make_rdm1()
    spin_density = at_b @ (dm[0] - dm[1]) @ at_b
    j_au = contact_au**2 / 4 * spin_density / field
    return j_au * HARTREE / PLANCK


print(f"Cage: C-CH2 {CC:.2f}, C-H {CH:.2f} angstrom, HCH {HCH:.0f} degrees")
j_dft = {d: b3lyp_coupling(d) for d in (1.9, 2.1)}
for d, value in j_dft.items():
    print(f"B3LYP contact J at D = {d:.1f} angstrom: {value:.2f} Hz")
assert 8 < j_dft[1.9] < 35
assert j_dft[1.9] > j_dft[2.1] > 0


# Direct and cage interactions in a minimal-basis Fock matrix
def deletion_analysis(d):
    mol = gto.M(atom=cage(d), basis="sto-3g", verbose=0)
    mf = scf.RHF(mol).run()
    assert mf.converged
    e, u = np.linalg.eigh(mf.get_ovlp())
    root, inverse = (u * e**0.5) @ u.T, (u * e**-0.5) @ u.T
    fock = inverse @ mf.get_fock() @ inverse * HARTREE
    density = root @ mf.make_rdm1() @ root
    nocc, n = mol.nelectron // 2, mol.nao
    frame = np.zeros((n, 4))
    frame[10, 0] = frame[11, 3] = 1
    for column, hydrogen, shell in ((1, 10, [1, 4]), (2, 11, [6, 9])):
        bond = density[hydrogen, shell]
        frame[shell, column] = bond / np.linalg.norm(bond)
    axial = frame.T @ fock @ frame
    ha, hb = frame[:, 1], frame[:, 2]
    no_lobe = fock - axial[1, 2] * (np.outer(ha, hb) + np.outer(hb, ha))
    no_direct = fock.copy()
    unit_a, unit_b = [0, 1, 2, 3, 4, 10], [5, 6, 7, 8, 9, 11]
    no_direct[np.ix_(unit_a, unit_b)] = 0
    no_direct[np.ix_(unit_b, unit_a)] = 0
    return dict(s_part=frame[1, 1]**2, beta=-axial[0, 1], t=-axial[1, 2],
                full=coupling_hz(fock, nocc, 10, 11),
                no_lobe=coupling_hz(no_lobe, nocc, 10, 11),
                no_direct=coupling_hz(no_direct, nocc, 10, 11),
                axial=coupling_hz(axial, 2, 0, 3))


print("Uncoupled RHF/STO-3G analysis (for comparison of parts only):")
for d in (1.8, 1.9, 2.1):
    r = deletion_analysis(d)
    print(f" D = {d:.1f} angstrom: hybrid s fraction {r['s_part']:.3f}")
    print(f"  beta = {r['beta']:.2f} eV, direct t = {r['t']:.3f} eV")
    print(f"  J, full Fock matrix = {r['full']:.3f} Hz")
    print(f"  J, rear-lobe element deleted = {r['no_lobe']:.3f} Hz")
    print(f"  J, all direct CH-CH elements deleted = {r['no_direct']:.3f} Hz")
    print(f"  J, four axial orbitals only = {r['axial']:.3f} Hz")

print("all assertions hold")
```

Printed output:

```
Hydrogen hyperfine energy A = 5.8843e-06 eV
Model inputs: beta = 6.0 eV, t = 2.0 eV
Model J, closed form = 11.88 Hz
Model J, leading t^2 law = 12.11 Hz
t needed for J = 18 Hz = 2.47 eV
J(3 bridges)/J(1 bridge), v = 0.1 eV: 8.994
Bridge example: v = 2.0 eV, bridge level = -4.0 eV
  J with 1 bridge(s), no direct t = 1.43 Hz
  J with 3 bridge(s), no direct t = 9.72 Hz
Slater exponent zeta = 1.6 (atomic units)
  rear-lobe overlap at D = 1.5 angstrom: 0.0064
  rear-lobe overlap at D = 1.7 angstrom: 0.0295
  rear-lobe overlap at D = 1.9 angstrom: 0.0383
  rear-lobe overlap at D = 2.1 angstrom: 0.0385
  rear-lobe overlap at D = 2.3 angstrom: 0.0344
  rear-lobe overlap at D = 2.6 angstrom: 0.0254
  rear-lobe overlap at D = 3.0 angstrom: 0.0147
Overlap maximum: S = 0.0392 at D = 2.00 angstrom
H-atom contact density, basis/exact = 0.973
Cage: C-CH2 1.55, C-H 1.10 angstrom, HCH 110 degrees
B3LYP contact J at D = 1.9 angstrom: 16.87 Hz
B3LYP contact J at D = 2.1 angstrom: 12.53 Hz
Uncoupled RHF/STO-3G analysis (for comparison of parts only):
 D = 1.8 angstrom: hybrid s fraction 0.314
  beta = 18.71 eV, direct t = 1.520 eV
  J, full Fock matrix = 1.054 Hz
  J, rear-lobe element deleted = 0.298 Hz
  J, all direct CH-CH elements deleted = 0.119 Hz
  J, four axial orbitals only = 0.213 Hz
 D = 1.9 angstrom: hybrid s fraction 0.329
  beta = 18.75 eV, direct t = 1.359 eV
  J, full Fock matrix = 0.840 Hz
  J, rear-lobe element deleted = 0.236 Hz
  J, all direct CH-CH elements deleted = 0.133 Hz
  J, four axial orbitals only = 0.174 Hz
 D = 2.1 angstrom: hybrid s fraction 0.369
  beta = 18.83 eV, direct t = 0.968 eV
  J, full Fock matrix = 0.553 Hz
  J, rear-lobe element deleted = 0.189 Hz
  J, all direct CH-CH elements deleted = 0.166 Hz
  J, four axial orbitals only = 0.092 Hz
all assertions hold
```
